# Linear resistivity above the bandwidth in the infinite-U Hubbard model: a numerical check

```python
"""
Result under test: square-lattice Hubbard model at infinite U, temperature T
at or above the bandwidth W = 8 t.  Sheet resistance
    rho = T / [n (1-n) D(n)],   D(n) = sqrt(2 pi / m2),   m2 = n (4-n),
in units t = hbar = k_B = a = e = 1.  n = 1-p is the density, p the doping,
D the diffusion constant, m2 the second frequency moment of the current
correlation C(s) = Re<J(s)J(0)>/sites at infinite temperature.
The Gaussian shape of C(s) is an approximation; clusters measure its error.
The compressibility is chi = dn/dmu, and chi*T = n(1-n) at high temperature.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.sparse import csr_matrix
from scipy.special import jv


def build(sites, bonds):
    """Hamiltonian H, real matrix A with current J = i A, particle numbers.
    Site states: 0 empty, 1 up, 2 down.  Bond = (from, to, x displacement)."""
    states = np.arange(3**sites, dtype=np.int32)
    digit = [(states // 3**k) % 3 for k in range(sites)]
    occupied = [(d > 0).astype(np.int8) for d in digit]
    number = np.sum(occupied, axis=0).astype(np.int64)
    rows, cols, hops, currents = [], [], [], []
    for first, second, dx in bonds:
        for src, dst, step in ((first, second, dx), (second, first, -dx)):
            col = np.flatnonzero((digit[src] > 0) & (digit[dst] == 0))
            col = col.astype(np.int32)
            parity = np.zeros(len(col), dtype=np.int8)
            for k in range(min(src, dst) + 1, max(src, dst)):
                parity += occupied[k][col]
            sign = 1.0 - 2.0 * (parity % 2)
            rows.append(col + digit[src][col] * (3**dst - 3**src))
            cols.append(col)
            hops.append(-sign)
            currents.append(step * sign)
    rows, cols = np.concatenate(rows), np.concatenate(cols)
    shape = (3**sites, 3**sites)
    H = csr_matrix((np.concatenate(hops), (rows, cols)), shape=shape)
    A = csr_matrix((np.concatenate(currents), (rows, cols)), shape=shape)
    A.eliminate_zeros()
    return H, A, number


def torus_bonds(sites, y_shift):
    """Periodic cluster of the square lattice: label = x + y_shift*y modulo sites."""
    return ([(s, (s + 1) % sites, 1) for s in range(sites)]
            + [(s, (s + y_shift) % sites, 0) for s in range(sites)])


def fix_density(n, Z, sites):
    """Weights y^N / Xi at density n from canonical sums Z_N, and chi*T."""
    N = np.arange(sites + 1)

    def weights(log_y):
        w = np.exp(N * log_y - np.max(N * log_y))
        return w / np.sum(w * Z)

    root = brentq(lambda q: np.sum(N * weights(q) * Z) / sites - n, -12, 12)
    w = weights(root)
    chi_T = (np.sum(N**2 * w * Z) - np.sum(N * w * Z)**2) / sites
    return w, chi_T


def state_weight(n, number, sites):
    """Infinite-temperature probability of each basis state."""
    return (n / 2.0)**number * (1.0 - n)**(sites - number)


def square_norm(matrix, weight):
    """Trace of weight * M^T M from all matrix elements."""
    m = matrix.tocoo()
    return np.sum(weight[m.col] * m.data**2)


DT, STEPS = 0.25, 12


def correlator(H, A, number, sites, beta, seed=3):
    """Canonical sums Z_N and current correlations c_N(s), random-vector trace.
    Time evolution by a Chebyshev series started from two real vectors."""
    rng = np.random.default_rng(seed)
    psi = rng.choice([-1.0, 1.0], size=H.shape[0])
    if beta > 0:
        term = psi.copy()
        for k in range(1, 13):
            term = (H @ term) * (-0.5 * beta / k)
            psi = psi + term
    Z = np.bincount(number, psi**2, minlength=sites + 1)
    # the largest absolute row sum bounds every |energy|
    radius = float(abs(H).sum(axis=1).max())
    times = DT * np.arange(STEPS + 1)
    terms = int(radius * times[-1]) + 35
    coef = jv(np.arange(terms + 1)[:, None], radius * times[None, :])
    coef[1:] *= 2
    current = np.column_stack((psi, A @ psi))
    following = (H @ current) / radius
    real = np.zeros((STEPS + 1,) + current.shape)
    imag = np.zeros_like(real)
    for k in range(terms + 1):
        sign = (-1)**(k // 2)
        target, factor = (real, sign) if k % 2 == 0 else (imag, -sign)
        for j in np.flatnonzero(np.abs(coef[k]) > 1e-13):
            target[j] += (factor * coef[k, j]) * current
        if k < terms:
            newest = (H @ following) * (2 / radius) - current
            current, following = following, newest
    series = []
    for j in range(STEPS + 1):
        local = -(real[j, :, 0] * (A @ np.ascontiguousarray(real[j, :, 1]))
                  + imag[j, :, 0] * (A @ np.ascontiguousarray(imag[j, :, 1])))
        series.append(np.bincount(number, local, minlength=sites + 1))
    final_norm = np.sum(real[-1, :, 0]**2 + imag[-1, :, 0]**2)
    assert abs(final_norm / np.sum(Z) - 1) < 1e-7
    return Z, np.array(series)


def half_integral(values):
    """Trapezoid rule from time zero to the end of the window."""
    return DT * (np.sum(values) - 0.5 * (values[0] + values[-1]))


def m2_formula(n):
    return n * (4.0 - n)


def D_formula(n):
    return np.sqrt(2 * np.pi / m2_formula(n))


def slope_formula(p):
    return np.sqrt((1 - p) * (3 + p) / (2 * np.pi)) / (p * (1 - p))


dopings = [0.05, 0.10, 0.20, 0.30]
p0, T0, U0 = 0.20, 10.0, 100.0
n0 = 1 - p0
g0 = n0 * (1 - n0)

# --- ring: compressibility with its first correction; conserved current ---
L6 = 6
H6, A6, N6 = build(L6, [(s, (s + 1) % L6, 1) for s in range(L6)])
beta_test = 0.05
Z6 = []
for N in range(L6 + 1):
    idx = np.flatnonzero(N6 == N)
    energies = np.linalg.eigvalsh(H6[idx][:, idx].toarray())
    Z6.append(np.sum(np.exp(-beta_test * energies)))
chi_T_ring = fix_density(n0, np.array(Z6), L6)[1]
ring_shift = chi_T_ring / g0 - 1
ring_expected = -2 * beta_test**2 * g0      # two neighbours on the ring
assert abs(ring_shift / ring_expected - 1) < 0.05
ring_comm = H6 @ A6 - A6 @ H6
ring_comm_max = abs(ring_comm).max()
assert ring_comm_max < 1e-12
ring_C0 = square_norm(A6, state_weight(n0, N6, L6)) / L6

# --- open chain: density spreading equals the integrated current correlation
L5, s5 = 5, 0.2
H5, _, N5 = build(L5, [(s, s + 1, 1) for s in range(L5 - 1)])
E5, V5 = np.linalg.eigh(H5.toarray())
U5 = (V5 * np.exp(-1j * E5 * s5)) @ V5.T
w5 = state_weight(n0, N5, L5)
occ5 = [((np.arange(3**L5) // 3**k) % 3 > 0).astype(float) for k in range(L5)]
prob = np.abs(U5)**2
spread = np.array([occ5[x] @ prob @ (w5 * occ5[2]) for x in range(L5)]) - n0**2
variance = np.sum((np.arange(L5) - 2)**2 * spread) / np.sum(spread)
variance_current = ring_C0 * s5**2 / g0
assert abs(variance / variance_current - 1) < 2e-3

# --- ten-site torus: exact infinite-temperature traces ---
L10 = 10
H10, A10, N10 = build(L10, torus_bonds(L10, 7))
comm = H10 @ A10 - A10 @ H10
m2_exact = []
for p in dopings:
    w = state_weight(1 - p, N10, L10)
    C0 = square_norm(A10, w) / L10
    m2_exact.append(square_norm(comm, w) / L10 / C0)
    assert abs(C0 / (2 * p * (1 - p)) - 1) < 1e-9
    assert abs(m2_exact[-1] / m2_formula(1 - p) - 1) < 1e-9
del comm

# --- ten-site torus: Kubo resistance at finite temperature ---
data10 = correlator(H10, A10, N10, L10, 0.0)


def kubo(data, n, sites):
    """C(s) per site, integral of C, chi*T."""
    w, chi_T = fix_density(n, data[0], sites)
    C = data[1] @ w / sites
    return C, half_integral(C), chi_T


_, conduct_inf, chi_T_inf = kubo(data10, n0, L10)
temperature_rows = []
for T in (8.0, 16.0):
    hot = correlator(H10, A10, N10, L10, 1 / T)
    _, conduct, chi_T = kubo(hot, n0, L10)
    temperature_rows.append((T, T / conduct, conduct_inf / conduct,
                             conduct / chi_T))
assert abs(temperature_rows[0][2] - 1) < 0.10
assert abs(temperature_rows[1][2] - 1) < 0.04

# --- twelve-site torus: closure error and effect of cell shape ---
L12 = 12
H12, A12, N12 = build(L12, torus_bonds(L12, 9))
data12 = correlator(H12, A12, N12, L12, 0.0)
cluster_slopes, shape_rows = [], []
for p in dopings:
    n = 1 - p
    pair = []
    for data, sites in ((data10, L10), (data12, L12)):
        C = kubo(data, n, sites)[0]
        R = C / C[0]
        pair.append(1 / (2 * n * p * half_integral(R)))
    cluster_slopes.append(pair)
    gauss = np.exp(-0.5 * m2_formula(n) * (DT * np.arange(STEPS + 1))**2)
    assert abs(R[1] - gauss[1]) < 0.01
    assert 0.6 < slope_formula(p) / pair[1] < 1.7
    if p == p0:
        shape_rows = [(DT * k, R[k], gauss[k]) for k in (1, 2, 4, 8, 12)]


# --- finite U in the atomic limit ---
def finite_U(n, U, T):
    """Double occupancy and chi*T of isolated sites."""
    b = np.exp(-U / T)

    def moments(log_z):
        z = np.exp(log_z)
        Z = 1 + 2 * z + z * z * b
        return (2 * z + 2 * z * z * b) / Z, z * z * b / Z

    root = brentq(lambda q: moments(q)[0] - n, -10, U / T)
    mean, double = moments(root)
    return double, mean + 2 * double - mean**2


R_unit = const.hbar / const.e**2 / 1000
slope0 = slope_formula(p0)
rho0 = T0 * slope0
assert abs(rho0 - T0 / (g0 * D_formula(n0))) < 1e-10

print("Units: energy t, time hbar/t, length a, resistance hbar/e^2")
print(f"example: doping {p0:.2f}, density {n0:.2f}, T {T0:.0f} t, U {U0:.0f} t")
print(f"bandwidth {8.0:.0f} t")
print(f"hbar/e^2 = {R_unit:.4f} kohm")
print(f"chi*T = n(1-n) = {g0:.4f}")
print(f"chi = {g0 / T0:.5f} per t per site")
print(f"relative chi correction at T: {-4 * g0 / T0**2:.5f}")
print(f"C(0) = {2 * g0:.4f} t^2 a^2/hbar^2")
print(f"m2 = {m2_formula(n0):.4f} (t/hbar)^2")
print(f"D Gaussian = {D_formula(n0):.4f} a^2 t/hbar")
print(f"slope Gaussian = {slope0:.4f} hbar/e^2 per (k_B T/t)")
print(f"slope Gaussian = {slope0 * R_unit:.3f} kohm per (k_B T/t)")
print(f"rho Gaussian = {rho0:.3f} hbar/e^2 = {rho0 * R_unit:.2f} kohm")
print(f"rho Gaussian / (h/e^2) = {rho0 / (2 * np.pi):.3f}")
print(f"small-doping limit of p*slope = {np.sqrt(3 / (2 * np.pi)):.4f}")
print("Ring and chain tests at density 0.80")
print(f"ring, T = {1 / beta_test:.0f} t: relative chi shift {ring_shift:.4e}, "
      f"formula {ring_expected:.4e}")
print(f"ring: largest element of [H,J] {ring_comm_max:.1e} t^2 a/hbar")
print(f"chain, time {s5:.1f}: variance {variance:.6f} a^2, "
      f"from current {variance_current:.6f} a^2")
print("Doping | m2 exact trace | m2 formula | D Gaussian")
for p, m2 in zip(dopings, m2_exact):
    print(f"{p:.2f} | {m2:.6f} | {m2_formula(1-p):.6f} | {D_formula(1-p):.4f}")
print("Slopes: doping | Gaussian | 10 sites | 12 sites (hbar/e^2)")
for p, (ten, twelve) in zip(dopings, cluster_slopes):
    print(f"{p:.2f} | {slope_formula(p):.3f} | {ten:.3f} | {twelve:.3f}")
print(f"cluster time window {DT * STEPS:.1f} hbar/t")
print("C(s)/C(0), doping 0.20: time | 12 sites | Gaussian")
for s, r, g in shape_rows:
    print(f"{s:.2f} | {r:.4f} | {g:.4f}")
print("10-site Kubo, doping 0.20: T/t | rho | (rho/T)/(limit) | D")
for T, rho, ratio, D in temperature_rows:
    print(f"{T:.0f} | {rho:.3f} | {ratio:.4f} | {D:.4f}")
print(f"10-site limit: rho/T {1 / conduct_inf:.4f}, "
      f"D {conduct_inf / chi_T_inf:.4f}")
print("Finite U, atomic limit: doping | double occupancy | chi change")
for p in (0.05, 0.20):
    double, chi_T = finite_U(1 - p, U0, T0)
    print(f"{p:.2f} | {double:.3e} | {chi_T / (p * (1 - p)) - 1:.3e}")
print("no test failed")
```

Output:

```
Units: energy t, time hbar/t, length a, resistance hbar/e^2
example: doping 0.20, density 0.80, T 10 t, U 100 t
bandwidth 8 t
hbar/e^2 = 4.1082 kohm
chi*T = n(1-n) = 0.1600
chi = 0.01600 per t per site
relative chi correction at T: -0.00640
C(0) = 0.3200 t^2 a^2/hbar^2
m2 = 2.5600 (t/hbar)^2
D Gaussian = 1.5666 a^2 t/hbar
slope Gaussian = 3.9894 hbar/e^2 per (k_B T/t)
slope Gaussian = 16.389 kohm per (k_B T/t)
rho Gaussian = 39.894 hbar/e^2 = 163.89 kohm
rho Gaussian / (h/e^2) = 6.349
small-doping limit of p*slope = 0.6910
Ring and chain tests at density 0.80
ring, T = 20 t: relative chi shift -7.9882e-04, formula -8.0000e-04
ring: largest element of [H,J] 0.0e+00 t^2 a/hbar
chain, time 0.2: variance 0.079987 a^2, from current 0.080000 a^2
Doping | m2 exact trace | m2 formula | D Gaussian
0.05 | 2.897500 | 2.897500 | 1.4726
0.10 | 2.790000 | 2.790000 | 1.5007
0.20 | 2.560000 | 2.560000 | 1.5666
0.30 | 2.310000 | 2.310000 | 1.6492
Slopes: doping | Gaussian | 10 sites | 12 sites (hbar/e^2)
0.05 | 14.296 | 11.742 | 11.803
0.10 | 7.404 | 5.854 | 6.036
0.20 | 3.989 | 2.897 | 3.128
0.30 | 2.887 | 1.913 | 2.148
cluster time window 3.0 hbar/t
C(s)/C(0), doping 0.20: time | 12 sites | Gaussian
0.25 | 0.9240 | 0.9231
0.50 | 0.7400 | 0.7261
1.00 | 0.3670 | 0.2780
2.00 | 0.1028 | 0.0060
3.00 | 0.0682 | 0.0000
10-site Kubo, doping 0.20: T/t | rho | (rho/T)/(limit) | D
8 | 23.435 | 1.0073 | 2.1519
16 | 46.615 | 1.0018 | 2.1493
10-site limit: rho/T 2.9081, D 2.1492
Finite U, atomic limit: doping | double occupancy | chi change
0.05 | 2.039e-04 | 8.584e-03
0.20 | 3.631e-05 | 4.538e-04
no test failed
```
